\section*{Why Heterojunction Band Offsets Can Fail Transitivity}

\section{Question}

Three semiconductors A, B and C are joined in pairs, and the valence-band offset is found at each junction. If the offsets A$|$B and B$|$C are known, must their sum be the offset A$|$C? If not, what sets the discrepancy, and how can it be reconciled with a single-valued electrostatic potential?

\section{Mechanism: a bulk part and an interface part}

The sum rule would hold if each crystal carried its own band-edge energy on a scale common to all junctions. A band edge does have a definite energy relative to the average electrostatic potential inside its own crystal. The difference between the average potentials of two crystals, however, is fixed by the charge at their junction, and that charge can depend on how the junction was made.

Let $e>0$ be the elementary charge, and let $z$ run from X to Y across a planar interface X$|$Y. The charge density is averaged over the interface plane and then along $z$ over one bulk period. The crystals are lattice matched and unstrained, so the same period serves on both sides. Far from the interface the averaged charge vanishes and the averaged potential tends to constants $V_X$ and $V_Y$. The layers are thick enough to have bulk band edges, and band bending is excluded. Then
\begin{equation}
E_v(X)=w_X-eV_X ,
\end{equation}
where $w_X$ is a bulk property: the valence edge measured from the average electron potential energy. The offset is
\begin{equation}
\Delta E_v(X|Y)=E_v(Y)-E_v(X)=w_Y-w_X-e(V_Y-V_X).
\label{offset}
\end{equation}

The potential step follows from Poisson's equation, $V''=-\rho/\varepsilon_0$, where $\rho$ is the averaged total charge, including the response of the electrons and ions. Multiply by $z$ and integrate by parts:
\begin{equation}
-\frac{1}{\varepsilon_0}\int z\rho\,dz=\int zV''\,dz
=\bigl[zV'\bigr]-\int V'\,dz=-(V_Y-V_X).
\end{equation}
The boundary term vanishes because there is no average field on either side, which requires a neutral interface. Hence
\begin{equation}
V_Y-V_X=\frac{p_{XY}}{\varepsilon_0},\qquad
p_{XY}=\int z\rho(z)\,dz .
\label{dipole}
\end{equation}
Here $p_{XY}$ is a dipole moment per area, in C/m. Neutrality makes it independent of the origin of $z$. Positive charge on the Y side raises $V_Y$ and so lowers the electron energies in Y. Reading the same interface backwards reverses the sign: $p_{YX}=-p_{XY}$.

\section{The closure error}

Going round the triple and returning to A defines
\begin{equation}
\delta=\Delta E_v(A|B)+\Delta E_v(B|C)+\Delta E_v(C|A).
\end{equation}
Substituting (\ref{offset}) and (\ref{dipole}) gives
\begin{align}
\delta={}&(w_B-w_A)+(w_C-w_B)+(w_A-w_C)\nonumber\\
&-\frac{e}{\varepsilon_0}(p_{AB}+p_{BC}+p_{CA})\nonumber\\
={}&-\frac{e}{\varepsilon_0}(p_{AB}+p_{BC}+p_{CA}).
\label{closure}
\end{align}
Each bulk energy enters once with each sign and cancels. The potentials need not cancel, because the value of $V_B-V_A$ belongs to one junction and the values in the other two terms belong to different junctions.

A dipole does not by itself break transitivity. If $p_{XY}=g_Y-g_X$, with one number $g$ for each material, the sum in (\ref{closure}) cancels just as the bulk energies do. Conversely, suppose that each pair in a set of materials has one specified interface and that every triple closes. Choose a reference material R and define $g_X=p_{RX}$, with $g_R=0$. Closure of R, X, Y then gives
\begin{equation}
p_{XY}=-p_{YR}-p_{RX}=p_{RY}-p_{RX}=g_Y-g_X .
\end{equation}
Transitivity throughout the set is therefore equivalent to the dipoles being differences of material quantities. It fails when some part of the dipoles cannot be written in this way.

For the same reason, a single dipole is not a unique measure of interface specificity. One may choose another bulk reference potential, $V_X\to V_X+c_X$, and compensate with $w_X\to w_X+ec_X$. The offset is unchanged, but the step assigned to the interface changes by $c_Y-c_X$. These changes cancel round the triple, so $\delta$ does not depend on the choice.

\section{A microscopic source of the dipole}

Germanium, GaAs and ZnSe are nearly lattice matched but have different ionic core charges. The cores carry $4e$ in Ge, $3e$ and $5e$ in Ga and As, and $2e$ and $6e$ in Zn and Se. Relative to Ge, cations carry $-ne$ and anions $+ne$, with
\begin{equation}
n_{\rm Ge}=0,\qquad n_{\rm GaAs}=1,\qquad n_{\rm ZnSe}=2 .
\end{equation}
The model treats these differences as charges embedded in one common reference crystal that responds linearly, with long-wavelength dielectric constant $\varepsilon_r$.

For a cubic lattice constant $a$, successive (001) planes are $d=a/4$ apart and contain one atom per area $a^2/2$. One elementary charge per atom is a sheet charge $\sigma_0=2e/a^2$. An abrupt junction of Ge with GaAs would begin the sequence $-\sigma_0,+\sigma_0,-\sigma_0,\ldots$ at full strength. The field due to these core charges, before screening, would alternate between $-\sigma_0/\varepsilon_0$ and zero, leaving an average field in the GaAs. A half-and-half mixed plane removes it.

Let $s=+1$ if the mixed plane occupies anion sites and $s=-1$ if it occupies cation sites. Place it at $z=0$, where its charge is $s(n_X+n_Y)\sigma_0/2$. The neighbouring planes at $-d$ and $+d$ carry $-sn_X\sigma_0$ and $-sn_Y\sigma_0$, and the signs alternate from there outwards.

The bulk period along $z$ is $2d$. Averaging over it spreads a sheet $Q$ into a density $Q/(2d)$ extending a distance $d$ to either side. Between two adjacent planes, the averaged density is therefore the sum of their two charges divided by $2d$. It vanishes in both bulks. Next to the mixed plane it is
\begin{align}
-d<z<0:\quad \bar\rho&=\frac{\sigma_0}{2d}
\left[-sn_X+\frac{s(n_X+n_Y)}{2}\right]
=\frac{s(n_Y-n_X)\sigma_0}{4d},\\
0<z<d:\quad \bar\rho&=\frac{\sigma_0}{2d}
\left[\frac{s(n_X+n_Y)}{2}-sn_Y\right]
=-\frac{s(n_Y-n_X)\sigma_0}{4d}.
\end{align}
The two strips have opposite total charges, so the interface is neutral. Their dipole is
\begin{align}
p_{XY}^{\rm core}
&=\frac{s(n_Y-n_X)\sigma_0}{4d}
\left[\int_{-d}^{0}z\,dz-\int_0^d z\,dz\right]\nonumber\\
&=-\frac{s(n_Y-n_X)\sigma_0d}{4}
=-\frac{s(n_Y-n_X)e}{8a},
\end{align}
because the bracket equals $-d^2$ and $\sigma_0d=e/(2a)$.

The electrons, and the ions if they are free to relax, screen this dipole. The model neglects the variation of the response within a unit cell, so each Fourier component is screened separately: $\bar\rho_{\rm tot}(q)=\bar\rho_{\rm core}(q)/\varepsilon(q)$. For a localized neutral charge, expanding $\int\bar\rho\,e^{-iqz}dz$ gives $\bar\rho_{\rm core}(q)=-iq\,p_{XY}^{\rm core}+O(q^2)$. For a response that is even and smooth at small $q$, $\varepsilon(q)=\varepsilon_r+O(q^2)$. The term linear in $q$ therefore gives $p_{XY}=p_{XY}^{\rm core}/\varepsilon_r$. The short-range form of the screening shapes the potential near the interface but does not affect the final step in this model.

The electron energy step is
\begin{equation}
u_{XY}=-\frac{e\,p_{XY}}{\varepsilon_0}=s(n_Y-n_X)U,\qquad
U=\frac{e^2}{8\varepsilon_0\varepsilon_r a}.
\label{step}
\end{equation}
Label the terminations of Ge$|$GaAs, GaAs$|$ZnSe and ZnSe$|$Ge by $s_1,s_2,s_3$. The differences $n_Y-n_X$ are $1$, $1$ and $-2$, so
\begin{equation}
\delta=U(s_1+s_2-2s_3).
\label{pattern}
\end{equation}

If all three signs agree, $\delta=0$: the dipoles are then differences of $g_X=-sn_Xe/(8a\varepsilon_r)$. If $s_1$ and $s_2$ differ, $\delta=-2s_3U$. If they agree with each other but not with $s_3$, $\delta=4s_1U$. Six of the eight patterns thus fail to close, although every interface is neutral.

Orientation matters as well. An ideal (110) plane contains equal numbers of cations and anions, so its core charges sum to zero and this source of dipole is absent.

\section{A transition spread over two planes}

The dipole need not take just two values. Let Ge meet GaAs through an anion plane at $z=0$ with As fraction $\alpha$, followed by a cation plane at $z=d$ with Ga fraction $\beta$. Ge fills the remaining sites, and beyond these planes the crystal is pure GaAs. The sheet charges are $\alpha\sigma_0,-\beta\sigma_0,+\sigma_0,-\sigma_0,\ldots$. The averaged densities in the three strips from $-d$ to $2d$, in units of $\sigma_0/(2d)$, are $\alpha$, $\alpha-\beta$ and $1-\beta$. Neutrality requires their sum to vanish:
\begin{equation}
2\alpha-2\beta+1=0,\qquad \beta=\alpha+\tfrac12,
\qquad 0\le\alpha\le\tfrac12 .
\end{equation}
The first moments of the strips are $-d^2/2$, $d^2/2$ and $3d^2/2$, so
\begin{align}
p^{\rm core}&=\frac{\sigma_0}{2d}\,\frac{d^2}{2}
\left[-\alpha+(\alpha-\beta)+3(1-\beta)\right]\nonumber\\
&=\frac{\sigma_0d}{4}\left[-\alpha-\tfrac12+\tfrac32-3\alpha\right]
=-\frac{\sigma_0d}{4}(4\alpha-1).
\end{align}
The sign $s$ is replaced by $s_{\rm eff}=4\alpha-1$, which runs continuously from $-1$ to $+1$. At $\alpha=1/4$ the dipole vanishes. The result carries over to the other pairs: subtracting the alternating charge of crystal X, which has no averaged dipole, leaves the same sequence multiplied by $n_Y-n_X$. Atomic arrangement can therefore tune the closure error without any change in the bulk crystals.

\section{Numbers for Ge, GaAs and ZnSe}

Take the rough values $a=0.566$ nm and $\varepsilon_r=12$. The energy unit is
\begin{equation}
U=\frac{1}{12}\,\frac{e^2}{8\varepsilon_0a}
=\frac{3.996\ {\rm eV}}{12}=0.333\ {\rm eV}.
\end{equation}
Let Ge$|$GaAs and ZnSe$|$Ge have mixed anion planes and GaAs$|$ZnSe a mixed cation plane: $(s_1,s_2,s_3)=(1,-1,1)$. The screened dipoles are $-2.949$, $2.949$ and $5.897$ pC/m. Their sum is $5.897$ pC/m, and
\begin{equation}
\delta=-e\,\frac{5.897\times10^{-12}\ {\rm C/m}}{\varepsilon_0}
=-0.666\ {\rm eV}=-1.07\times10^{-19}\ {\rm J}.
\end{equation}
Equation (\ref{pattern}) gives the same value, $U(1-1-2)=-2U$.

To see what this does to a prediction, assign valence levels of $0$, $-0.5$ and $-1.5$ eV to Ge, GaAs and ZnSe in the absence of the polar dipoles. These are rough inputs, and $\delta$ does not depend on them. The offsets become
\begin{align}
\Delta E_v({\rm Ge|GaAs})&=-0.500+0.333=-0.167\ {\rm eV},\\
\Delta E_v({\rm GaAs|ZnSe})&=-1.000-0.333=-1.333\ {\rm eV},\\
\Delta E_v({\rm ZnSe|Ge})&=1.500-0.666=0.834\ {\rm eV}.
\end{align}
Going from Ge to ZnSe through GaAs predicts $-1.500$ eV, whereas the direct junction gives $-0.834$ eV. The difference is $\delta$. Within the model, both values are correct for the junctions they describe; the error lies in using two junctions to predict a third whose dipole is not the sum of theirs.

The independence from the reference potential can be seen numerically. Replace the bulk average by the potential at an anion plane, using $\varepsilon(q)=1+(\varepsilon_r-1)/(1+q^2\lambda^2)$ with $\lambda=0.2$ nm and core sheets broadened to Gaussians of standard deviation $0.02$ nm. Individual steps then change by up to $4.14$ eV, but the closure errors of all eight patterns agree with those obtained from the averaged potential to within $5\times10^{-5}$ eV. The large change reflects the chosen reference and short-range model, not a change in any offset.

\section{All three interfaces in one crystal}

Now put the three materials in a periodic, undoped stack of period $L$ with no voltage across a period. The averaged potential must return to its starting value. With the common $\varepsilon_r$ and neutral interfaces, the average field $F$ is the same in all layers, and
\begin{equation}
\sum_{\rm interfaces}(V_Y-V_X)-FL=0 .
\end{equation}
Since the sum of potential steps is $-\delta/e$,
\begin{equation}
F=-\frac{\delta}{eL}.
\end{equation}
The closure error has become an internal field. Band edges return to their initial energies because the slopes inside the layers cancel the steps between them. If instead the layers were kept free of field, the potential would rise by $-\delta/e$ per period, which the condition of zero voltage forbids.

For layer widths of $5.094$, $4.952$ and $5.236$ nm, the period is $15.282$ nm and
\begin{equation}
F=\frac{0.666\ {\rm V}}{15.282\ {\rm nm}}=0.436\ {\rm MV/cm}.
\end{equation}
The electron energy rises by $0.222$, $0.216$ and $0.228$ eV across the layers, which together cancel the $-0.666$ eV from the interfaces.

This field survives only if mobile charge does not screen it. With rough gaps of $0.66$, $1.42$ and $2.70$ eV, the lowest conduction edge lies at the start of the Ge layer, $0.66$ eV above the local valence edge. The highest valence edge lies at the end of the GaAs layer, at $-0.500+0.222+0.333+0.216=0.271$ eV on the same scale. A gap of $0.389$ eV remains, so the fields do not make valence and conduction bands overlap in energy.

At $300$ K, a rough density of band states of $10^{19}$ cm$^{-3}$ in the Ge width gives about $3\times10^9$ thermal carriers per cm$^2$. The estimate multiplies that density by the width and by $\exp(-0.389\ {\rm eV}/2kT)$. Even classically it is too high by roughly a factor of ten, because the sloping band edges would crowd the carriers into about $kT/(eF)=0.6$ nm beside the band extrema. In layers this thin, quantum confinement prevents such crowding and lowers the carrier density much further. Because the voltage across a period stays zero, carriers can remove the field from one region only by raising it elsewhere. Doing so even in a thin region takes at least $\varepsilon_0\varepsilon_rF/e=2.9\times10^{12}$ cm$^{-2}$, about a thousand times more. If all widths grow in proportion, the gap stays fixed, the thermal sheet density grows as $L$ and the required density falls as $1/L$. Their ratio grows as $L^2$ and reaches one near $L=500$ nm on this estimate, or somewhat above $1\ \mu$m when the crowding is included. In much thicker stacks, carriers therefore redistribute the field and produce band bending, but the drops across the layers must still add up to $0.666$ eV. Screening widens the gap and so limits itself, and the wide-gap ZnSe remains almost free of carriers, so the drop moves into it. A classical Poisson--Boltzmann solution with the same rough inputs lowers the field in the middle of the Ge layer by only about $20\%$ at $L=1.5\ \mu$m; at $L=15\ \mu$m the electron energy rises by about $0.06$, $0.18$ and $0.43$ eV across Ge, GaAs and ZnSe.

\section{How far the numbers apply to real junctions}

The lattice constant, dielectric constants and gaps are rough typical values for these materials; the half-and-half planes are idealized. Real growth can spread the mixing over several planes and leave charged defects. If the GaAs$|$ZnSe transition alone had $s_{\rm eff}=0$, with the other two interfaces held fixed, $\delta$ would change from $-0.67$ to $-0.33$ eV. Neutrality is a more delicate condition. An excess of $1\%$ As in the mixed Ge$|$GaAs plane, with its extra electrons trapped at another interface, gives a field step of $0.94$ MV/cm, about twice the stack field. Electrons that stay near the plane would instead screen this field, but with a mass near $0.1\,m_e$ they lie on average three to four nanometres from it. That is most of the Ge width, and it leaves a potential step of roughly $0.3$ eV, as large as $U$. Observing the ideal field would therefore require mixing errors, or their compensation, to be controlled to well below half a percent.

The common dielectric constant also limits the accuracy of the numbers. Take rough static values of $16$, $13$ and $9$ for Ge, GaAs and ZnSe, which include the displacement of the ions, and let each dipole be screened by the constant of either neighbour. The closure error then ranges from $-1.08$ to $-0.50$ eV; screening by the mean of the two neighbours gives $-0.73$ eV. These are estimates, not bounds. The same treatment of three mixed anion planes gives $-0.33$ to $0.25$ eV, so perfect closure of a uniform pattern is no longer guaranteed when the materials screen differently. Whether such a real triple closes needs a calculation of each interface's electronic and ionic response. In the stack, neutral interfaces now make the layer fields inversely proportional to the layers' dielectric constants. For the example, the smallest remaining gap in this range of estimates is $0.29$ eV.

Two other corrections are easily estimated. Changing $a$ by $0.3\%$ changes $\delta$ by $2$ meV through (\ref{step}), though this does not include strain shifts of the band edges. Confinement of an electron of mass $0.1\,m_e$ between hard walls as far apart as the Ge width costs about $0.14$ eV in a flat well. In the stack the well is tilted by $0.22$ eV, and the lowest level lies about $0.25$ eV above the lowest conduction edge for hard walls, or about $0.2$ eV for the finite barriers of the model. This enlarges the stack gap and reduces the thermal carrier density. It also means that measured levels in such thin layers are not bulk band edges and must be corrected before they are used in a transitivity test.

\section*{Numbers as computed}
\begin{verbatim}
Lattice constant (rough): 0.566 nm
Common dielectric constant (rough): 12.0
Plane spacing: 0.1415 nm
Charge of one e per atom: 100.0 uC/cm2
Unscreened unit step: 3.996 eV
Screened unit step: 0.3330 eV
Ge|GaAs, mixed anion plane:
  core dipole: -35.38 pC/m
  total dipole: -2.949 pC/m
  electron energy step: 0.3330 eV
  valence offset: -0.1670 eV
GaAs|ZnSe, mixed cation plane:
  core dipole: 35.38 pC/m
  total dipole: 2.949 pC/m
  electron energy step: -0.3330 eV
  valence offset: -1.3330 eV
ZnSe|Ge, mixed anion plane:
  core dipole: 70.77 pC/m
  total dipole: 5.897 pC/m
  electron energy step: -0.6660 eV
  valence offset: 0.8340 eV
Closure error: -0.6660 eV = -1.0671e-19 J
Ge to ZnSe offset via GaAs: -1.5000 eV
Ge to ZnSe offset directly: -0.8340 eV
Closure for signs (Ge|GaAs, GaAs|ZnSe, ZnSe|Ge):
  (1, 1, 1): 0.0000 eV
  (1, 1, -1): 1.3321 eV
  (1, -1, 1): -0.6660 eV
  (1, -1, -1): 0.6660 eV
  (-1, 1, 1): -0.6660 eV
  (-1, 1, -1): 0.6660 eV
  (-1, -1, 1): -1.3321 eV
  (-1, -1, -1): 0.0000 eV
Largest step change, anion reference: 4.1362 eV
Ge: width 5.094 nm, Ev 0.00 eV, gap 0.66 eV
GaAs: width 4.952 nm, Ev -0.50 eV, gap 1.42 eV
ZnSe: width 5.236 nm, Ev -1.50 eV, gap 2.70 eV
Stack period: 15.282 nm
Stack field: 0.4358 MV/cm
Remaining gap of stack: 0.389 eV
Layer dielectric constants (rough): 16, 13, 9
Closure, pair-mean screening: -0.727 eV
Closure, either-side range: -1.082 to -0.500 eV
Same range, all anion planes: -0.331 to 0.252 eV
Smallest gap in that estimate: 0.293 eV
Mixing error tested: 1.0 %
Field step from mixing error: 0.941 MV/cm
Closure change for 0.3 % mismatch: 2.0 meV
Temperature: 300 K; kT: 25.85 meV
Band state density (rough): 1.0e+19 cm^-3
Thermal sheet density estimate: 2.75e+09 cm^-2
Sheet density to cancel field: 2.89e+12 cm^-2
Confinement energy, mass 0.1 m_e: 0.145 eV
\end{verbatim}
